# When silicon's Fermi ellipsoids first touch the Brillouin-zone face: a program that tests the result

```python
"""Density at which silicon's Fermi ellipsoids first touch the zone boundary.

Result under test (zero temperature, six parabolic valleys, two spins):
    n_touch = (16 pi / a^3) (m_t / m_l) (1 - x)^3
a: cubic lattice constant; x: valley position as a fraction of Gamma-X;
m_l, m_t: longitudinal and transverse masses / free-electron mass.
Wave vectors in the code are in units of 2 pi / a unless named otherwise.
Energies are in eV. The program also sizes band-shape, thermal and disorder
effects, and compares with a local empirical-pseudopotential band structure.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

a_nm = 0.543
m_l, m_t, x_valley = 0.92, 0.19, 0.85
temperature = 300.0
mobility_cm2 = 80.0
k_unit = 2 * np.pi / a_nm                       # nm^-1
kinetic = (const.hbar * k_unit * 1e9)**2 / (2 * const.m_e * const.e)


def density_formula(x, ml=m_l, mt=m_t):
    """Electron density at contact, cm^-3."""
    return 16 * np.pi / a_nm**3 * mt / ml * (1 - x)**3 * 1e21


k_long = (1 - x_valley) * k_unit
k_trans = k_long * np.sqrt(m_t / m_l)
e_touch = kinetic * (1 - x_valley)**2 / m_l
n_touch = density_formula(x_valley)


# Search the zone faces and count states, using the energy definition only.
def valley_energy(kx, ky, kz):
    """Lowest of the valley energies in the positive octant."""
    def one(p, q, r):
        return kinetic * ((p - x_valley)**2 / m_l + (q*q + r*r) / m_t)
    return np.minimum(np.minimum(one(kx, ky, kz), one(ky, kz, kx)),
                      one(kz, kx, ky))


line = np.linspace(0, 1, 401)
p, q = np.meshgrid(line, line, indexing="ij")
square = np.where(p + q <= 0.5 + 1e-12, valley_energy(1.0, p, q), np.inf)
r = 1.5 - p - q
inside_hex = (r >= -1e-12) & (r <= 1 + 1e-12)
hexagon = np.where(inside_hex, valley_energy(p, q, r), np.inf)
e_square, e_hex = square.min(), hexagon.min()
where_square = np.unravel_index(square.argmin(), square.shape)
assert where_square == (0, 0)
assert abs(e_square / e_touch - 1) < 1e-10
assert e_hex > e_square

mesh_n = 200
mid = (np.arange(mesh_n) + 0.5) / mesh_n
ky, kz = np.meshgrid(mid, mid, indexing="ij")
count = 0
for kx in mid:
    in_zone = kx + ky + kz <= 1.5
    count += np.count_nonzero(in_zone & (valley_energy(kx, ky, kz) < e_square))
n_count = 2 * 8 * count * (k_unit / mesh_n)**3 / (2 * np.pi)**3 * 1e21
assert abs(n_count / n_touch - 1) < 0.02        # finite mesh


# Two-band pocket in scaled coordinates: u from X along the valley axis.
def pocket_q(u, phi, mt):
    """Squared scaled transverse radius at the contact energy."""
    s = 1 - ((1 - mt) * np.sin(2 * phi))**2
    return (-u*u + np.sqrt(u**4 + s * (u*u - u**4))) / s


def pocket_ratio(mt):
    """Two-band pocket volume divided by the parabolic ellipsoid volume."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    u, wu = (nodes + 1) / 2, weights / 2
    phi, wphi = (nodes + 1) * np.pi / 8, weights * np.pi / 8
    area = 4 * pocket_q(u[:, None], phi[None, :], mt) @ wphi
    return (wu @ area) / (np.pi / 6)


band_ratio = pocket_ratio(m_t)
nu, width = 80, 0.8
u3, x3, y3 = np.meshgrid((np.arange(nu) + 0.5) / nu,
                         (np.arange(nu) + 0.5) * width / nu,
                         (np.arange(nu) + 0.5) * width / nu, indexing="ij")
two = np.empty(u3.shape + (2, 2))
common = u3**2 + x3**2 + y3**2
two[..., 0, 0], two[..., 1, 1] = common + u3, common - u3
two[..., 0, 1] = two[..., 1, 0] = 2 * (1 - m_t) * x3 * y3
filled = np.count_nonzero(np.linalg.eigvalsh(two) < 0)
count_ratio = 4 * filled * width**2 / nu**3 / (np.pi / 6)
assert abs(count_ratio / band_ratio - 1) < 0.015   # finite mesh

# Four-band diagonalization tests the second-order two-band Hamiltonian.
w_inv = 1 / m_t - 1
doublet_gap = 0.15                              # hartree
p_mat = np.sqrt(w_inv * doublet_gap / 2)
kx, ky, split = 0.008, 0.006, 1.0e-4             # atomic units
free = (kx*kx + ky*ky) / 2
coupling = p_mat * np.array([[kx, ky], [ky, kx]])
four = np.block([[np.diag([free + split, free - split]), coupling],
                 [coupling.T, (free - doublet_gap) * np.eye(2)]])
root = np.sqrt(split**2 + (w_inv * kx * ky)**2)
center = free / m_t
levels = np.linalg.eigvalsh(four)[-2:]
assert np.max(np.abs(levels - [center - root, center + root])) < 0.01 * center

# Local empirical pseudopotential, plane waves symmetric about X.
rydberg = const.value("Rydberg constant times hc in eV")
form_factor = {3: -0.21, 8: 0.04, 11: 0.08}      # rydberg
g_list = []
for h in range(-7, 8):
    for k in range(-6, 7):
        for l in range(-6, 7):
            if h % 2 == k % 2 == l % 2 and (h+1)**2 + k*k + l*l <= 21:
                g_list.append((h, k, l))
g_vec = np.array(g_list)
difference = g_vec[:, None, :] - g_vec[None, :, :]
g_square = np.sum(difference**2, axis=2)
structure = np.cos(np.pi / 4 * np.sum(difference, axis=2))
potential = np.zeros(g_square.shape)
for shell, strength in form_factor.items():
    potential += (g_square == shell) * strength * rydberg * structure


def bands(kx, ky=0.0, kz=0.0):
    k_plus_g = g_vec + np.array([kx, ky, kz])
    return np.linalg.eigvalsh(
        potential + np.diag(kinetic * np.sum(k_plus_g**2, axis=1)))


def conduction(kx, ky=0.0, kz=0.0):
    return bands(kx, ky, kz)[4]


at_x = bands(1.0)
gap_x = at_x[5] - at_x[4]
assert abs(gap_x) < 1e-8
near_x = bands(0.995)
assert near_x[4] < at_x[4] < near_x[5]
assert abs(near_x[4] + near_x[5] - 2*at_x[4]) < 0.05*(near_x[5] - near_x[4])
x_ps = minimize_scalar(conduction, bounds=(0.7, 0.99), method="bounded",
                       options={"xatol": 1e-7}).x
e_min = conduction(x_ps)
step = 0.01
ml_ps = 2 * kinetic * step**2 / (
    conduction(x_ps + step) + conduction(x_ps - step) - 2 * e_min)
mt_ps = kinetic * step**2 / (conduction(x_ps, step) - e_min)
depth_ps = at_x[4] - e_min
depth_parabola = kinetic * (1 - x_ps)**2 / ml_ps
assert abs(x_ps - 0.85) < 0.04
assert abs(depth_ps / depth_parabola - 1) < 0.25   # higher-order band terms

far_end = brentq(lambda k: conduction(k) - at_x[4], 0.4, x_ps)


def pocket_radius(kx, phi):
    return brentq(lambda t: conduction(kx, t*np.cos(phi), t*np.sin(phi))
                  - at_x[4], 0.0, 0.3, xtol=1e-7)


k_test = 1 - 0.25 * (1 - far_end)
bulge_ps = pocket_radius(k_test, np.pi/4) / pocket_radius(k_test, 0.0)
bulge_two = np.sqrt(pocket_q(0.25, np.pi/4, mt_ps) / pocket_q(0.25, 0, mt_ps))
assert bulge_ps > 1.05 and abs(bulge_ps / bulge_two - 1) < 0.10
nodes, weights = np.polynomial.legendre.leggauss(8)
phi_nodes, phi_weights = np.polynomial.legendre.leggauss(5)
volume_ps = 0.0
for node, weight in zip(nodes, weights):
    k_now = far_end + (node + 1) * (1 - far_end) / 2
    for pn, pw in zip(phi_nodes, phi_weights):
        radius = pocket_radius(k_now, (pn + 1) * np.pi / 8)
        volume_ps += (weight * (1-far_end)/2) * (pw * np.pi/8) * 4 * radius**2
n_ps = 12 * volume_ps / a_nm**3 * 1e21
ratio_ps = n_ps / density_formula(x_ps, ml_ps, mt_ps)
ratio_two_ps = pocket_ratio(mt_ps)
assert abs(ratio_ps / ratio_two_ps - 1) < 0.20     # higher-order band terms

# Room temperature, parabolic valleys only: energies divided by kT.
kt = const.k * temperature / const.e
eta_touch = e_touch / kt


def fermi_integral(eta, lower=0.0):
    return quad(lambda e: np.sqrt(e) / (1 + np.exp(e - eta)),
                lower, eta + 50, points=[eta] if lower < eta else None)[0]


thermal_ratio = 1.5 * fermi_integral(eta_touch) / eta_touch**1.5
assert abs(thermal_ratio - (1 + np.pi**2 / (8*eta_touch**2))) < 0.01
target = 2 * eta_touch**1.5 / 3
eta_fixed = brentq(lambda eta: fermi_integral(eta) - target, 0.1, eta_touch + 1)
above = fermi_integral(eta_fixed, eta_touch) / target

# Collision broadening from a rough mobility and the mean inverse mass tensor.
inverse_mass = np.mean([np.diag(np.roll([1/m_l, 1/m_t, 1/m_t], i))
                        for i in range(3)], axis=0)
assert np.allclose(inverse_mass, inverse_mass[0, 0] * np.eye(3))
m_cond = 1 / inverse_mass[0, 0]
tau = mobility_cm2 * 1e-4 * m_cond * const.m_e / const.e
half_width = const.hbar / (2 * tau * const.e)
blur = half_width / (2 * e_touch)
shifted = e_touch + half_width
k_shifted = np.sqrt(shifted * m_l / kinetic)
assert abs((k_shifted/(1-x_valley) - 1) / blur - 1) < 0.15  # finite shift

print(f"Lattice constant: {a_nm:.3f} nm")
print(f"Longitudinal, transverse mass: {m_l:.2f}, {m_t:.2f} m0")
print(f"Valley position: {x_valley:.2f} of Gamma-X")
print(f"Gamma-X length: {k_unit:.3f} nm^-1")
print(f"Long semi-axis at contact: {k_long:.3f} nm^-1")
print(f"Short semi-axis at contact: {k_trans:.3f} nm^-1")
print(f"Volume of one ellipsoid: {4*np.pi/3*k_long*k_trans**2:.3f} nm^-3")
print(f"Contact energy above valley bottom: {e_touch:.4f} eV")
print(f"Lowest parabolic-valley energy on hexagonal faces: {e_hex:.2f} eV")
print(f"Contact density, formula: {n_touch:.3e} cm^-3")
print(f"Contact density, mesh count: {n_count:.3e} cm^-3")
for x in (0.84, 0.86):
    print(f"Contact density for x = {x:.2f}: {density_formula(x):.3e} cm^-3")
print(f"Two-band / parabolic density: {band_ratio:.3f}")
print(f"Same ratio by eigenvalue count: {count_ratio:.3f}")
print(f"Two-band contact density: {n_touch*band_ratio:.3e} cm^-3")
print(f"Pseudopotential plane waves: {len(g_vec)}")
for shell, strength in form_factor.items():
    print(f"Form factor, squared-G shell {shell}: {strength:.2f} Ry")
print(f"Pseudopotential splitting of lowest two conduction bands at X: {abs(gap_x):.1e} eV")
print(f"Pseudopotential valley position: {x_ps:.4f} of Gamma-X")
print(f"Pseudopotential masses m_l, m_t: {ml_ps:.3f}, {mt_ps:.3f} m0")
print(f"Pseudopotential contact energy: {depth_ps:.4f} eV")
print(f"Parabola with its k0 and m_l: {depth_parabola:.4f} eV")
print(f"Diagonal/axis radius, pseudopotential: {bulge_ps:.3f}")
print(f"Diagonal/axis radius, two-band: {bulge_two:.3f}")
print(f"Pseudopotential contact density: {n_ps:.3e} cm^-3")
print(f"Its ratio to its own parabolic estimate: {ratio_ps:.3f}")
print(f"Two-band ratio with its m_t: {ratio_two_ps:.3f}")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy kT: {kt:.4f} eV")
print(f"Contact energy / kT: {eta_touch:.2f}")
print(f"Parabolic 300 K / 0 K density at mu = E_touch: {thermal_ratio:.3f}")
print(f"Parabolic 300 K chemical potential at fixed density: {eta_fixed*kt:.4f} eV")
print(f"Parabolic 300 K electron share above E_touch: {100*above:.1f} %")
print(f"Rough mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"Conductivity mass: {m_cond:.3f} m0")
print(f"Scattering time: {tau*1e15:.1f} fs")
print(f"Collision half-width: {half_width:.4f} eV")
print(f"Relative blur of long semi-axis: {100*blur:.0f} %")
print("verified")
```

Output:

```
Lattice constant: 0.543 nm
Longitudinal, transverse mass: 0.92, 0.19 m0
Valley position: 0.85 of Gamma-X
Gamma-X length: 11.571 nm^-1
Long semi-axis at contact: 1.736 nm^-1
Short semi-axis at contact: 0.789 nm^-1
Volume of one ellipsoid: 4.523 nm^-3
Contact energy above valley bottom: 0.1248 eV
Lowest parabolic-valley energy on hexagonal faces: 3.48 eV
Contact density, formula: 2.188e+20 cm^-3
Contact density, mesh count: 2.185e+20 cm^-3
Contact density for x = 0.84: 2.656e+20 cm^-3
Contact density for x = 0.86: 1.779e+20 cm^-3
Two-band / parabolic density: 1.114
Same ratio by eigenvalue count: 1.114
Two-band contact density: 2.438e+20 cm^-3
Pseudopotential plane waves: 108
Form factor, squared-G shell 3: -0.21 Ry
Form factor, squared-G shell 8: 0.04 Ry
Form factor, squared-G shell 11: 0.08 Ry
Pseudopotential splitting of lowest two conduction bands at X: 7.8e-14 eV
Pseudopotential valley position: 0.8536 of Gamma-X
Pseudopotential masses m_l, m_t: 0.872, 0.184 m0
Pseudopotential contact energy: 0.1287 eV
Parabola with its k0 and m_l: 0.1254 eV
Diagonal/axis radius, pseudopotential: 1.203
Diagonal/axis radius, two-band: 1.203
Pseudopotential contact density: 2.465e+20 cm^-3
Its ratio to its own parabolic estimate: 1.184
Two-band ratio with its m_t: 1.117
Temperature of use: 300 K
Thermal energy kT: 0.0259 eV
Contact energy / kT: 4.83
Parabolic 300 K / 0 K density at mu = E_touch: 1.056
Parabolic 300 K chemical potential at fixed density: 0.1200 eV
Parabolic 300 K electron share above E_touch: 20.9 %
Rough mobility: 80 cm2/Vs
Conductivity mass: 0.258 m0
Scattering time: 11.7 fs
Collision half-width: 0.0280 eV
Relative blur of long semi-axis: 11 %
verified
```
